# The generalised Kadanoff-Baym ansatz tested on a dimer and a level: test program

```python
# Result under test: the generalised Kadanoff-Baym ansatz (GKBA)
#   G<(t,t') = -GR(t,t') rho(t') + rho(t) GA(t,t')
# is exact for an isolated noninteracting dimer after a quench, but for a steady
# level in a reservoir it gives G<(w) = i n A(w) instead of i f(w) A(w).
# GR, GA: retarded/advanced functions; rho: one-particle density matrix;
# A: spectral function; f: Fermi function; n: level occupation; mu = 0.
# Energies in micro-eV; internal times are t/hbar in 1/micro-eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh
from scipy.special import digamma, expit

hbar = const.hbar / const.e * 1e18          # micro-eV ps
kB = const.k / const.e * 1e6                # micro-eV / K
temperature = 0.05
kT = kB * temperature
level, gamma = 10.0, 40.0
hop, detuning, repulsion = 20.0, 100.0, 200.0

# ---------- isolated dimer, from operators in Fock space ----------
lower = np.array([[0, 1], [0, 0]], complex)
ops = [np.kron(lower, np.eye(2)), np.kron(np.diag([1, -1]), lower)]
num = [c.conj().T @ c for c in ops]


def dimer_hamiltonian(bias, inter):
    tunnel = ops[0].conj().T @ ops[1]
    return (bias / 2 * (num[1] - num[0]) + hop * (tunnel + tunnel.conj().T)
            + inter * num[0] @ num[1])


class Dimer:
    def __init__(self, thermal, inter):
        self.before = dimer_hamiltonian(detuning, inter)
        self.after = dimer_hamiltonian(0.0, inter)
        weight = expm(-self.before / thermal)
        self.state = weight / np.trace(weight)

    def operators(self, t_ps):
        ham = self.after if t_ps > 0 else self.before
        u = expm(-1j * ham * t_ps / hbar)
        return [u.conj().T @ c @ u for c in ops]

    def functions(self, t, s):
        a, b = self.operators(t), self.operators(s)
        removal = np.array([[np.trace(self.state @ y.conj().T @ x)
                             for y in b] for x in a])
        addition = np.array([[np.trace(self.state @ x @ y.conj().T)
                              for y in b] for x in a])
        return 1j * removal, removal + addition

    def rho(self, t):
        return -1j * self.functions(t, t)[0]

    def ansatz(self, t, s):
        anti = self.functions(t, s)[1]
        if t > s:
            return -(-1j * anti) @ self.rho(s)
        return self.rho(t) @ (1j * anti)

    def worst_error(self):
        times = (-30.0, 10.0, 20.0, 60.0, 110.0)
        return max(np.abs(self.functions(t, s)[0] - self.ansatz(t, s)).max()
                   for t in times for s in times if t != s)


hot = kB * 1.0
cold_free, hot_free = Dimer(kT, 0.0), Dimer(hot, 0.0)
err_cold, err_hot = cold_free.worst_error(), hot_free.worst_error()
err_cold_int = Dimer(kT, repulsion).worst_error()
err_hot_int = Dimer(hot, repulsion).worst_error()
assert max(err_cold, err_hot) < 1e-11
assert err_cold_int < 1e-4 and err_hot_int > 0.01
t_late, t_early = 60.0, 20.0
less_dimer, anti_dimer = cold_free.functions(t_late, t_early)
ansatz_dimer = cold_free.ansatz(t_late, t_early)
rho_early = cold_free.rho(t_early)
one_site = 1j * anti_dimer[0, 0] * rho_early[0, 0]
dropped = 1j * anti_dimer[0, 1] * rho_early[1, 0]
h_one = np.array([[0, hop], [hop, 0]])
u_one = expm(-1j * h_one * (t_late - t_early) / hbar)
assert np.abs(less_dimer - 1j * u_one @ rho_early).max() < 1e-11
assert abs(less_dimer[0, 0] - one_site - dropped) < 1e-11
assert abs(dropped) > 0.05

# ---------- steady level, wide-band reservoir ----------
freq_step = 0.5
freq = np.arange(-40000, 40000 + freq_step / 2, freq_step)


def spectral(w):
    return gamma / ((w - level)**2 + gamma**2 / 4)


def occupation(energy, thermal):
    z = 0.5 + (gamma / 2 - 1j * energy) / (2 * np.pi * thermal)
    return 0.5 + digamma(z).imag / np.pi


def weight_above(threshold, thermal):
    # substitution w = level + gamma/2 tan(angle) maps the line to an interval
    start = np.arctan(2 * (threshold - level) / gamma)
    fun = lambda x: expit(-(level + gamma / 2 * np.tan(x)) / thermal) / np.pi
    return quad(fun, start, np.pi / 2, limit=300, epsabs=1e-11)[0]


def lesser_quadrature(tau, thermal):
    values = expit(-freq / thermal) * spectral(freq) * np.exp(-1j * freq * tau)
    return 1j * values.sum() * freq_step / (2 * np.pi)


def lesser_residues(tau):
    pole = level - 0.5j * gamma
    nu = (2 * np.arange(2000) + 1) * np.pi * kT
    return (1j * np.exp(-1j * pole * tau) / (np.exp(pole / kT) + 1)
            - kT * np.sum(spectral(-1j * nu) * np.exp(-nu * tau)))


def lesser_ansatz(tau, occ):
    return 1j * occ * np.exp(-(1j * level + gamma / 2) * tau)


n_level = weight_above(-np.inf, kT)
assert abs(n_level - occupation(level, kT)) < 1e-7
times_ps = np.array([10.0, 20.0, 50.0, 100.0, 200.0])
exact = np.array([lesser_quadrature(t / hbar, kT) for t in times_ps])
approx = np.array([lesser_ansatz(t / hbar, n_level) for t in times_ps])
for t, value in zip(times_ps, exact):
    assert abs(value - lesser_residues(t / hbar)) < 1e-6
assert np.pi * kT < gamma / 2 and abs(exact[-1]) > 3 * abs(approx[-1])
tau_tail = 400 / hbar
tail = -kT * spectral(-1j * np.pi * kT) * np.exp(-np.pi * kT * tau_tail)
assert abs(lesser_quadrature(tau_tail, kT) / tail - 1) < 0.02


def memory_integral(tau):
    # t1 after and t2 before the earlier time 0; span = t1 - t2, t1 = x span
    nodes, weights = np.polynomial.legendre.leggauss(200)
    total = 0j
    for lo, hi in ((0.0, tau), (tau, 3.0)):
        for span, ws in zip((hi - lo) / 2 * nodes + (hi + lo) / 2,
                            (hi - lo) / 2 * weights):
            top = min(1.0, tau / span)
            t1 = span * top * (nodes + 1) / 2
            t2 = t1 - span
            g_ret = -1j * np.exp(-(1j * level + gamma / 2) * (tau - t1))
            g_adv = 1j * np.exp((-1j * level + gamma / 2) * t2)
            sigma = -gamma * kT / (2 * np.sinh(np.pi * kT * span))
            total += ws * span * top / 2 * np.sum(weights * g_ret * sigma * g_adv)
    return total


tau_mid = 50 / hbar
memory = memory_integral(tau_mid)
assert abs(memory - (exact[2] - approx[2])) < 1e-5


def star(width_function, half_band, spacing):
    bath = np.arange(-half_band, half_band + spacing / 2, spacing)
    ham = np.diag(np.concatenate(([level], bath)))
    coupling = np.sqrt(width_function(bath) * spacing / (2 * np.pi))
    ham[0, 1:] = ham[1:, 0] = coupling
    return eigh(ham)


energies, vectors = star(lambda w: gamma + 0 * w, 3200.0, 4.0)
on_level = vectors[0]**2
fermi = expit(-energies / kT)
rho_column = vectors @ (fermi * vectors[0])
u_row = vectors @ (np.exp(-1j * energies * tau_mid) * vectors[0])
coherence = 1j * np.sum(u_row[1:] * rho_column[1:])
# finite band half-width 3200 leaves errors of order gamma/(pi 3200) = 0.004
assert abs(rho_column[0] - n_level) < 0.005
assert abs(coherence - memory) < 0.005 and abs(memory) > 0.05

threshold = 5 * kT
hot_exact = weight_above(threshold, kT)
hot_ansatz = n_level * (0.5 - np.arctan(2 * (threshold - level) / gamma) / np.pi)
assert abs(np.sum((on_level * fermi)[energies > threshold]) - hot_exact) < 2e-3

# Fourier transform of the ansatz, using GR of the discretised reservoir
probe, dt_ft = 20.0, 0.0005
grid_t = np.arange(0, 0.7, dt_ft)
survival = np.array([np.sum(on_level * np.exp(-1j * energies * t)) for t in grid_t])
signal = n_level * survival * np.exp(1j * probe * grid_t)
transform = 2 * dt_ft * (signal.sum() - signal[0] / 2).real
assert abs(transform / (n_level * spectral(probe)) - 1) < 0.02
spectrum_exact = expit(-probe / kT) * spectral(probe)

# high temperature: the error falls as gamma/(8 kT)
kT_high, tau_high = 100 * gamma, 1 / gamma
error_high = (lesser_quadrature(tau_high, kT_high)
              - lesser_ansatz(tau_high, weight_above(-np.inf, kT_high)))
law_high = -gamma / (8 * kT_high) * np.exp(-(1j * level + gamma / 2) * tau_high)
assert abs(error_high / law_high - 1) < 0.01

# ---------- structured (Lorentzian) reservoir ----------
centre, width = -40.0, 40.0


def lorentz(w, half):
    return gamma * half**2 / ((w - centre)**2 + half**2)


def occupations(half):
    sigma = gamma * half / 2 / (freq - centre + 1j * half)
    spec = -2 * (1 / (freq - level - sigma)).imag
    f = expit(-freq / kT)
    g = lorentz(freq, half)
    true = np.sum(f * spec) * freq_step / (2 * np.pi)
    return true, np.sum(g * spec * f) / np.sum(g * spec)


n_true, n_gkba = occupations(width)
n_wide, n_wide_gkba = occupations(2000.0)
e_bath, v_bath = star(lambda w: lorentz(w, width), 1600.0, 4.0)
n_diag = np.sum(v_bath[0]**2 * expit(-e_bath / kT))
assert abs(n_diag - n_true) < 2e-3

# time-step the GKBA rate equation from an empty, suddenly coupled level
dt, steps = 0.001, 1001
clock = dt * np.arange(steps)
g_mix = np.sqrt(gamma * width / 2)
h_eff = np.array([[level, g_mix], [g_mix, centre - 1j * width]])
g_ret_t = np.array([-1j * expm(-1j * h_eff * t)[0, 0] for t in clock])
w_bath = np.arange(-8000.0, 8001.0, 2.0)
filled = expit(-w_bath / kT) * lorentz(w_bath, width)
sig_less = np.array([1j * np.sum(filled * np.exp(-1j * w_bath * t)) * 2
                     / (2 * np.pi) for t in clock])
sig_ret = -1j * g_mix**2 * np.exp(-(1j * centre + width) * clock)
loss = -2 * (g_ret_t.conj() * sig_ret).real
gain = -2 * (g_ret_t.conj() * sig_less).real
source = np.concatenate(([0], np.cumsum((gain[1:] + gain[:-1]) * dt / 2)))
n_time = np.zeros(steps)
rate = 0.0
for m in range(1, steps):
    past = dt * (np.dot(loss[m:0:-1], n_time[:m]) - loss[m] * n_time[0] / 2)
    n_time[m] = ((n_time[m - 1] + dt / 2 * (rate + source[m] + past))
                 / (1 - dt**2 / 4 * loss[0]))
    rate = source[m] + past + dt / 2 * loss[0] * n_time[m]
assert abs(n_time[-1] - n_gkba) < 2e-3
assert abs(n_gkba - n_true) > 0.02
assert abs(n_wide_gkba - n_wide) < 0.01

# ---------- rough sizes of neglected effects in a GaAs dot ----------
field, g_factor, charging, orbital = 10.0, 0.44, 1000.0, 1000.0
lead_band, jitter, dephasing_ps = 10000.0, 2.0, 1000.0
zeeman = g_factor * const.physical_constants['Bohr magneton in eV/T'][0] * 1e6 * field
spin_energy = level + zeeman + charging * n_level
n_spin = occupation(spin_energy, kT)
n_orbital = occupation(level + orbital + charging * n_level, kT)


def show(label, value, unit=''):
    if isinstance(value, (complex, np.complexfloating)):
        text = f'{value.real:.5f} {value.imag:+.5f}i'
    else:
        text = f'{value:.5g}'
    print(f'{label}: {text} {unit}'.rstrip())


show('temperature', temperature, 'K')
show('kT', kT, 'micro-eV')
show('hbar', hbar, 'micro-eV ps')
show('dimer tunnel element', hop, 'micro-eV')
show('dimer detuning before quench', detuning, 'micro-eV')
show('dimer oscillation period', np.pi * hbar / hop, 'ps')
show('dimer later time t', t_late, 'ps')
show("dimer earlier time t'", t_early, 'ps')
show("left-site occupation at t'", rho_early[0, 0].real)
show("coherence rho21 at t'", rho_early[1, 0])
show("dimer G<11(t,t') exact", less_dimer[0, 0])
show("dimer G<11(t,t') matrix GKBA", ansatz_dimer[0, 0])
show("dimer G<11(t,t') one-site GKBA", one_site)
show('dropped coherence term', dropped)
show('worst dimer GKBA error, 0.05 K', err_cold)
show('worst dimer GKBA error, 1 K', err_hot)
show('interdot repulsion (rough)', repulsion, 'micro-eV')
show('error with repulsion, 0.05 K', err_cold_int)
show('error with repulsion, 1 K', err_hot_int)
show('level above mu', level, 'micro-eV')
show('level width Gamma', gamma, 'micro-eV')
show('level occupation n', n_level)
for t, e, a in zip(times_ps, exact, approx):
    print(f'tau {t:.0f} ps: |G<| exact {abs(e):.5f}, GKBA {abs(a):.5f}')
show('G<(50 ps) exact', exact[2])
show('G<(50 ps) GKBA', approx[2])
show('memory integral at 50 ps', memory)
show('level-reservoir coherence at 50 ps', coherence)
show('thermal tail decay time', hbar / (np.pi * kT), 'ps')
show('GKBA decay time', 2 * hbar / gamma, 'ps')
show('threshold 5 kT above mu', threshold, 'micro-eV')
show('occupied weight above threshold, exact', hot_exact)
show('occupied weight above threshold, GKBA', hot_ansatz)
show('-iG< at 20 micro-eV, exact', spectrum_exact, '1/micro-eV')
show('-iG< at 20 micro-eV, GKBA', n_level * spectral(probe), '1/micro-eV')
show('high-T error / limiting law (kT=100 Gamma)', abs(error_high / law_high))
show('Lorentzian reservoir centre', centre, 'micro-eV')
show('Lorentzian reservoir half-width', width, 'micro-eV')
show('structured reservoir n, exact', n_true)
show('structured reservoir n, GKBA formula', n_gkba)
show('structured reservoir n, GKBA time-stepped', n_time[-1])
show('half-width 2000 micro-eV: n GKBA minus exact', n_wide_gkba - n_wide)
show('Zeeman splitting (g=0.44, 10 T in plane)', zeeman, 'micro-eV')
show('charging and orbital energies, each (rough)', charging, 'micro-eV')
show('other-spin occupation, mean field', n_spin)
show('level shift by other spin', charging * n_spin, 'micro-eV')
show('charging squared x other-spin occupation / spin energy (not a level shift)', charging**2 * n_spin / spin_energy, 'micro-eV')
show('next-orbital occupation, mean field', n_orbital)
show('occupation error scale, 10 meV lead band symmetric about mu', gamma / (2 * np.pi * lead_band))
show('occupation change, 2 micro-eV static level offset',
     abs(occupation(level + jitter, kT) - n_level))
show("coherence loss over t-t' without tunnelling, 1 ns dephasing",
     1 - np.exp(-(t_late - t_early) / dephasing_ps))
print('no test failed')
```

Printed output:

```
temperature: 0.05 K
kT: 4.3087 micro-eV
hbar: 658.21 micro-eV ps
dimer tunnel element: 20 micro-eV
dimer detuning before quench: 100 micro-eV
dimer oscillation period: 103.39 ps
dimer later time t: 60 ps
dimer earlier time t': 20 ps
left-site occupation at t': 0.66153
coherence rho21 at t': -0.18569 -0.43523i
dimer G<11(t,t') exact: -0.17409 -0.17785i
dimer G<11(t,t') matrix GKBA: -0.17409 -0.17785i
dimer G<11(t,t') one-site GKBA: 0.00000 +0.23018i
dropped coherence term: -0.17409 -0.40803i
worst dimer GKBA error, 0.05 K: 4.003e-16
worst dimer GKBA error, 1 K: 2.2207e-16
interdot repulsion (rough): 200 micro-eV
error with repulsion, 0.05 K: 2.6907e-11
error with repulsion, 1 K: 0.14206
level above mu: 10 micro-eV
level width Gamma: 40 micro-eV
level occupation n: 0.36457
tau 10 ps: |G<| exact 0.27609, GKBA 0.26904
tau 20 ps: |G<| exact 0.22208, GKBA 0.19854
tau 50 ps: |G<| exact 0.12499, GKBA 0.07979
tau 100 ps: |G<| exact 0.04960, GKBA 0.01746
tau 200 ps: |G<| exact 0.00692, GKBA 0.00084
G<(50 ps) exact: -0.09161 +0.08502i
G<(50 ps) GKBA: 0.05495 +0.05786i
memory integral at 50 ps: -0.14656 +0.02716i
level-reservoir coherence at 50 ps: -0.14680 +0.02744i
thermal tail decay time: 48.626 ps
GKBA decay time: 32.911 ps
threshold 5 kT above mu: 21.543 micro-eV
occupied weight above threshold, exact: 0.00028727
occupied weight above threshold, GKBA: 0.12154
-iG< at 20 micro-eV, exact: 0.00076386 1/micro-eV
-iG< at 20 micro-eV, GKBA: 0.029165 1/micro-eV
high-T error / limiting law (kT=100 Gamma): 0.99993
Lorentzian reservoir centre: -40 micro-eV
Lorentzian reservoir half-width: 40 micro-eV
structured reservoir n, exact: 0.21616
structured reservoir n, GKBA formula: 0.37994
structured reservoir n, GKBA time-stepped: 0.37991
half-width 2000 micro-eV: n GKBA minus exact: -0.0001358
Zeeman splitting (g=0.44, 10 T in plane): 254.69 micro-eV
charging and orbital energies, each (rough): 1000 micro-eV
other-spin occupation, mean field: 0.010115
level shift by other spin: 10.115 micro-eV
charging squared x other-spin occupation / spin energy (not a level shift): 16.075 micro-eV
next-orbital occupation, mean field: 0.0046312
occupation error scale, 10 meV lead band symmetric about mu: 0.00063662
occupation change, 2 micro-eV static level offset: 0.023716
coherence loss over t-t' without tunnelling, 1 ns dephasing: 0.039211
no test failed
```
